# Davydychev's formula for one-loop tensor integrals, checked on the bubble

Natural units with \(\hbar=c=1\) are used, with the metric \((+,-,-,\ldots)\). A one-loop diagram has \(N\) propagators with masses \(m_i\), momentum offsets \(q_i\) and powers \(\nu_i>0\), and \(\nu=\sum_i\nu_i\). Its tensor integral of rank \(M\) in \(D\) dimensions is defined as

\[
I^{(D)}_{\mu_1\cdots\mu_M}(\nu_1,\ldots,\nu_N)=\int\frac{d^Dk}{i\pi^{D/2}}\;\frac{k_{\mu_1}\cdots k_{\mu_M}}{\prod_{i=1}^N\left[(k+q_i)^2-m_i^2+i0\right]^{\nu_i}} ,
\]

and without indices the symbol denotes the scalar integral, \(M=0\). The Pochhammer symbol is \((a)_n=\Gamma(a+n)/\Gamma(a)\). A brace \(\{g^\lambda q_1^{\kappa_1}\cdots q_N^{\kappa_N}\}_{\mu_1\cdots\mu_M}\) denotes the sum over all distinct ways of distributing the indices over \(\lambda\) metric tensors and \(\kappa_i\) vectors \(q_i\), each with coefficient one; for instance \(\{gq\}_{\mu\nu\rho}=g_{\mu\nu}q_\rho+g_{\mu\rho}q_\nu+g_{\nu\rho}q_\mu\). The statement to be proved is

\[
I^{(D)}_{\mu_1\cdots\mu_M}(\nu_i)=\sum_{2\lambda+\sum\kappa_i=M}\left(-\tfrac12\right)^{\lambda}\{g^\lambda q_1^{\kappa_1}\cdots q_N^{\kappa_N}\}_{\mu_1\cdots\mu_M}\prod_{i}(\nu_i)_{\kappa_i}\;I^{(D+2(M-\lambda))}(\nu_i+\kappa_i).
\]

The coefficients are numbers. No momentum invariant appears in a denominator, and in particular no inverse Gram determinant, the determinant of the scalar products of the independent external momenta.

The proof is first carried out where every manipulation is legitimate: positive masses, offsets that are purely spatial in some frame, and \(D+M<2\nu\). The poles in \(k^0\) then lie at \(\pm(E_i-i0)\), so the contour can be turned to \(k^0=ik_E^0\) without crossing them. The rotated integral converges absolutely, which permits shifts of the loop momentum and exchanges of integrations. For non-integer \(\nu\), \((-1)^\nu\) stands for \(e^{-i\pi\nu}\), as the \(+i0\) requires.

Both sides of the statement are symmetric tensors. A symmetric tensor \(T\) is fixed by the polynomial \(T_{\mu_1\cdots\mu_M}u^{\mu_1}\cdots u^{\mu_M}\) in an arbitrary vector \(u\), since differentiating \(M\) times with respect to \(u\) returns \(M!\,T\). It is therefore enough to contract every index with \(u\). All terms of a brace then become equal, and their number is needed. The indices are divided between the metric group and the vectors in \(M!/[(2\lambda)!\prod\kappa_i!]\) ways, and \(2\lambda\) indices form pairs in \((2\lambda)!/(2^\lambda\lambda!)\) ways, so

\[
\{g^\lambda q_1^{\kappa_1}\cdots q_N^{\kappa_N}\}\;\to\;\frac{M!}{2^\lambda\lambda!\prod_i\kappa_i!}\,(u^2)^\lambda\prod_i(u\cdot q_i)^{\kappa_i}.
\]

The denominators \(A_i=(k+q_i)^2-m_i^2+i0\) have positive imaginary parts, so that \(A_i^{-\nu_i}=e^{-i\pi\nu_i/2}\,\Gamma(\nu_i)^{-1}\int_0^\infty d\alpha_i\,\alpha_i^{\nu_i-1}e^{i\alpha_iA_i}\). In the product of these, set \(\alpha_i=sx_i\) with \(\sum x_i=1\). The \(s\) integral is \(\int_0^\infty ds\,s^{\nu-1}e^{is\sum x_iA_i}=\Gamma(\nu)\,e^{i\pi\nu/2}(\sum x_iA_i)^{-\nu}\), the phases cancel, and

\[
\prod_i\frac1{A_i^{\nu_i}}=\frac{\Gamma(\nu)}{\prod_i\Gamma(\nu_i)}\int dX\,\frac{\prod_i x_i^{\nu_i-1}}{(\sum_i x_iA_i)^{\nu}},\qquad dX=\delta\Big(1-\sum_i x_i\Big)\prod_i dx_i ,
\]

with all \(x_i\ge0\). Let \(Q=\sum x_iq_i\) and \(l=k+Q\). Completing the square gives \(\sum x_iA_i=l^2-\Delta+i0\), where \(\Delta=\sum x_im_i^2-(\sum x_iq_i^2-Q^2)\). The bracket can be rewritten through

\[
\sum_{i<j}x_ix_j(q_i-q_j)^2=\sum_i x_i(1-x_i)q_i^2-\sum_{i\ne j}x_ix_j\,q_i\cdot q_j=\sum_i x_iq_i^2-Q^2 ,
\]

so that \(\Delta=\sum_i x_im_i^2-\sum_{i<j}x_ix_j(q_i-q_j)^2\). For spatial offsets the squares are negative or zero, and \(\Delta>0\).

The numerator is now \((u\cdot l-u\cdot Q)^M\). Odd powers of \(l\) integrate to zero. For even powers, Lorentz invariance requires, for any function \(F\) that makes the integrals converge,

\[
\int d^Dl\,(u\cdot l)^{2\lambda}F(l^2)=C_\lambda\,(u^2)^\lambda\int d^Dl\,(l^2)^\lambda F(l^2).
\]

To find \(C_\lambda\), apply \(\partial_u^2\) to both sides. On the left it gives \(2\lambda(2\lambda-1)\,l^2(u\cdot l)^{2\lambda-2}\); on the right \(\partial_u^2(u^2)^\lambda=[2\lambda D+4\lambda(\lambda-1)](u^2)^{\lambda-1}=4\lambda(\tfrac D2+\lambda-1)(u^2)^{\lambda-1}\). Hence

\[
C_\lambda=\frac{2\lambda(2\lambda-1)}{4\lambda(D/2+\lambda-1)}\,C_{\lambda-1},\quad C_0=1\quad\Rightarrow\quad C_\lambda=\frac{(2\lambda)!}{4^\lambda\lambda!\,(D/2)_\lambda}.
\]

For the remaining integral, \(l^0=il^0_E\) gives \(d^Dl=i\,d^Dl_E\) and \(l^2=-l_E^2\). The numerator supplies \((-1)^\lambda\) and the denominator \((-1)^\nu\). With the sphere area \(2\pi^{D/2}/\Gamma(D/2)\) and \(t=l_E^2\),

\[
\int\frac{d^Dl}{i\pi^{D/2}}\frac{(l^2)^\lambda}{(l^2-\Delta+i0)^\nu}=\frac{(-1)^{\nu+\lambda}}{\Gamma(D/2)}\int_0^\infty\frac{t^{D/2+\lambda-1}dt}{(t+\Delta)^\nu}
=(-1)^{\nu+\lambda}\Big(\frac D2\Big)_{\!\lambda}\frac{\Gamma(\nu-\lambda-\frac D2)}{\Gamma(\nu)}\,\Delta^{D/2+\lambda-\nu}.
\]

The factor \((D/2)_\lambda\) cancels the one in \(C_\lambda\), which is why no \(D\)-dependent coefficient survives. For \(M=0\) these results give the scalar integral,

\[
I^{(D)}(\nu_i)=(-1)^\nu\,\frac{\Gamma(\nu-\frac D2)}{\prod_i\Gamma(\nu_i)}\int dX\prod_i x_i^{\nu_i-1}\,\Delta^{D/2-\nu}.
\]

For general \(M\), expand \((u\cdot l-u\cdot Q)^M\) binomially and \((u\cdot Q)^{M-2\lambda}\) multinomially. The combinatorial factors multiply to

\[
\frac{M!}{(2\lambda)!(M-2\lambda)!}\cdot\frac{(2\lambda)!}{4^\lambda\lambda!}\cdot\frac{(M-2\lambda)!}{\prod\kappa_i!}=\frac{M!}{4^\lambda\lambda!\prod\kappa_i!},
\]

and the contracted tensor integral becomes

\[
\sum_{\lambda,\kappa}\frac{M!\,(-1)^{M+\nu+\lambda}}{4^\lambda\lambda!\prod\kappa_i!}(u^2)^\lambda\prod_i(u\cdot q_i)^{\kappa_i}\,\frac{\Gamma(\nu-\lambda-\frac D2)}{\prod\Gamma(\nu_i)}\int dX\prod_i x_i^{\nu_i+\kappa_i-1}\Delta^{D/2+\lambda-\nu}.
\]

The last integral is that of a scalar integral with powers \(\nu_i'=\nu_i+\kappa_i\), whose sum is \(\nu'=\nu+M-2\lambda\). The dimension \(D'\) follows from equating the exponents of \(\Delta\):

\[
\frac{D'}2-\nu'=\frac D2+\lambda-\nu\quad\Rightarrow\quad D'=D+2(M-\lambda).
\]

The Gamma function then agrees as well, because \(\nu'-D'/2=\nu-\lambda-D/2\). Replacing the parameter integral by \(I^{(D')}(\nu_i')\) brings in \(\prod\Gamma(\nu_i+\kappa_i)/\Gamma(\nu_i)=\prod(\nu_i)_{\kappa_i}\) and the inverse sign \((-1)^{-\nu'}\). The total sign is \((-1)^{M+\nu+\lambda-\nu-M+2\lambda}=(-1)^\lambda\). The number \(M!/(4^\lambda\lambda!\prod\kappa_i!)\) is \(2^{-\lambda}\) times the number of terms in the brace. Removing \(u\) proves the formula.

Outside the initial region the integrals are defined by analytic continuation in \(D\), in the powers and in the invariants, with \(m_i^2\to m_i^2-i0\), and the identity continues with them. If massless lines cause infrared singularities, it is to be read in the same continued sense. The superficial degree of divergence of a term is \(D'-2\nu'=D-2\nu+2\lambda\): terms without metric tensors diverge no more strongly in the ultraviolet than the original scalar integral, and each metric tensor adds two powers of momentum.

For the rank-two bubble take \(q_1=0\), \(q_2=p\) and unit powers. The term \(\lambda=1\) has \(\kappa_1=\kappa_2=0\) and \(D'=D+2\). For \(\lambda=0\), the vanishing of \(q_1\) leaves \(\kappa_2=2\), with \((1)_2=2\) and \(D'=D+4\). Thus

\[
I^{(D)}_{\mu\nu}(1,1)=g_{\mu\nu}B_{00}+p_\mu p_\nu B_{11},\qquad B_{00}=-\tfrac12I^{(D+2)}(1,1),\qquad B_{11}=2I^{(D+4)}(1,3).
\]

Likewise \(I^{(D)}_\mu(1,1)=p_\mu B_1\) with \(B_1=I^{(D+2)}(1,2)\). Write \(B_0=I^{(D)}(1,1)\), and let \(A_0(m)\) be the integral with a single propagator of unit power.

These coefficients can be checked against equations obtained directly from the integrand. Let \(d_1=k^2-m_1^2\), \(d_2=(k+p)^2-m_2^2\) and \(f=p^2-m_2^2+m_1^2\). Then \(k^2=d_1+m_1^2\) and \(2p\cdot k=d_2-d_1-f\). The trace of the tensor, and its contraction with \(p^\mu\), must satisfy

\[
DB_{00}+p^2B_{11}=A_0(m_2)+m_1^2B_0,\qquad B_{00}+p^2B_{11}=\tfrac12\left[A_0(m_2)-fB_1\right].
\]

In the second equation \(d_2\) cancels a propagator and leaves \(\int k_\nu/d_1=0\), while \(-d_1\) leaves \(-\int k_\nu/d_2=+p_\nu A_0(m_2)\) after the shift \(k\to k-p\).

To verify them, let \(x\) belong to the second propagator and put \(a=2-D/2\). Then \(\Delta=m_1^2-fx+p^2x^2\), \(\Delta'=d\Delta/dx=2p^2x-f\), and the scalar formula gives

\[
B_0=\Gamma(a)\!\int_0^1\!\Delta^{-a}dx,\quad B_1=-\Gamma(a)\!\int_0^1\!x\Delta^{-a}dx,\quad B_{00}=-\tfrac12\Gamma(a-1)\!\int_0^1\!\Delta^{1-a}dx,\quad B_{11}=\Gamma(a)\!\int_0^1\!x^2\Delta^{-a}dx,
\]

with \(A_0(m)=-\Gamma(a-1)(m^2)^{1-a}\). Since \(p^2x^2-\tfrac12fx=\tfrac12x\Delta'\), integration by parts with \(\Gamma(a)/(1-a)=-\Gamma(a-1)\) and \(\Delta(1)=m_2^2\) yields

\[
p^2B_{11}+\tfrac12fB_1=\tfrac12\Gamma(a)\int_0^1x\Delta'\Delta^{-a}dx=-\tfrac12\Gamma(a-1)\Big[(m_2^2)^{1-a}-\int_0^1\Delta^{1-a}dx\Big]=\tfrac12A_0(m_2)-B_{00},
\]

which is the second equation. Subtracting it from the trace equation leaves \((D-1)B_{00}=\tfrac12A_0(m_2)+m_1^2B_0+\tfrac12fB_1\). Here \(m_1^2-\tfrac12fx=\Delta-\tfrac12x\Delta'\), so the right side is

\[
\tfrac12A_0(m_2)+\Gamma(a)\int_0^1\Delta^{1-a}dx-\left[\tfrac12A_0(m_2)-B_{00}\right]=-2(a-1)B_{00}+B_{00}=(D-1)B_{00}.
\]

Both equations hold for general \(D\).

Solving them for the coefficients is the contraction method. It also needs \(B_1=[A_0(m_1)-A_0(m_2)-fB_0]/(2p^2)\), from contracting the vector integral with \(p\). For the bubble \(p^2\) is the Gram determinant, and for unequal masses \(B_{11}\) acquires terms in \(1/p^4\). This also shows the limit of the claim made for the formula proved above, which is due to Davydychev: if \(I^{(D+2)}(1,1)=-2B_{00}\) is reduced to \(A_0\) and \(B_0\) in \(D\) dimensions, the factor \(1/p^2\) returns through \(B_1\) when the masses differ. For equal masses \(f=p^2\) and \(B_1=-\tfrac12B_0\), so \(B_{00}\) is free of it and \(B_{11}\) contains only a single factor \(1/p^2\). The advantage is kept when the shifted integrals are evaluated directly.

A test that bypasses Feynman parameters is possible at \(D=1.5\), where the tensor bubble converges. Take \(m_1=1\), \(m_2=1.5\) and \(p^2=-2\), in units of \(m_1\), with \(p\) spatial. Momentum-space quadrature of the shifted scalars gives \(I^{(3.5)}(1,1)=3.088210\) and \(I^{(5.5)}(1,3)=0.0556206\). Since \(g_{ii}=-1\) for a spatial direction (no sum), the component perpendicular to \(p\) should be \(\tfrac12(3.088210)=1.544105\), and the parallel one \(1.544105+2\cdot2\cdot0.0556206=1.766587\). Direct quadrature of the tensor integrals gives the same values. For triangles in \(D=2\), all components of a rank-three and a rank-four integral agree with direct quadrature to about \(2\times10^{-14}\) or better, relative to the largest component. This includes a rank-three case with collinear offsets, whose Gram determinant vanishes.

Near four dimensions set \(D=4-2\varepsilon\), include the factor \(e^{\gamma\varepsilon}\), with \(\gamma\) Euler's constant, and measure masses in units of the scale \(\mu=m_1\). From \(e^{\gamma\varepsilon}\Gamma(\varepsilon)=1/\varepsilon+O(\varepsilon)\) and \(\Gamma(\varepsilon-1)=\Gamma(\varepsilon)/(\varepsilon-1)\),

\[
B_{00}=\frac12\int_0^1\Delta\Big(\frac1\varepsilon+1-\ln\Delta\Big)dx+O(\varepsilon),\qquad B_{11}=\frac1{3\varepsilon}-\int_0^1x^2\ln\Delta\,dx+O(\varepsilon).
\]

For the same masses and \(p^2=2\), \(f=0.75\) and \(\Delta=1-0.75x+2x^2\). The pole of \(B_{00}\) has coefficient \(\tfrac12(1-0.375+0.666667)=0.645833\). The finite parts of the shifted scalars are \(-0.905716\) for \(I^{(6-2\varepsilon)}(1,1)\) and \(-0.0772808\) for \(I^{(8-2\varepsilon)}(1,3)\). Multiplication by \(-\tfrac12\) and \(2\) gives the finite parts \(B_{00}=0.452858\) and \(B_{11}=-0.154562\), which the contraction method reproduces.

The agreement can be followed by hand in the combination free of \(A_0\), the trace equation minus twice the other: \((D-2)B_{00}-p^2B_{11}=m_1^2B_0+fB_1\). With \(B_0=1/\varepsilon-0.214764\) and \(B_1=-1/(2\varepsilon)+0.183917\), the poles are \(2(0.645833)-2/3=0.625\) on the left and \(1-0.375=0.625\) on the right. In the finite part, the \(-2\varepsilon\) in \(D-2\) meets the pole of \(B_{00}\):

\[
2(0.452858)-2(0.645833)-2(-0.154562)=-0.0768,\qquad -0.214764+0.75(0.183917)=-0.0768 .
\]

Above the threshold \(p^2=(m_1+m_2)^2=6.25\), \(\Delta\) is negative on part of the interval and the \(-i0\) selects the branch. Physically, both particles in the loop can then be on shell. At \(p^2=9\) and \(D=3.7\) the coefficients are complex, \(B_{00}=0.4576-0.4478i\) and \(B_{11}=2.1783+0.3851i\), and the two methods still agree.

At small \(p^2\) they differ in numerical behaviour. In \(B_{11}\) the contraction method contains \(-DfB_1/[2(D-1)p^2]\), and a rounding error \(\delta\) in the numerator of \(B_1\) enters \(B_1\) as \(\delta/(2p^2)\). At \(D=4\) the resulting error is about \(|f|\delta/(3p^4)\), where \(f\to m_1^2-m_2^2=-1.25\). The largest absolute errors found in double precision near \(p^2=10^{-2}\), \(10^{-4}\) and \(10^{-6}\) are \(1.5\times10^{-12}\), \(1.9\times10^{-8}\) and \(2.1\times10^{-4}\), which follow this \(1/p^4\) growth. The shifted-dimension integral stays accurate to about \(10^{-15}\) throughout. At \(p^2=0\), where the contraction equations can no longer be solved by dividing by \(p^2\), it gives the finite part \(B_{11}=-0.217598\). For a nonzero lightlike \(p\), this coefficient still multiplies a nonvanishing tensor \(p_\mu p_\nu\). The numerical output lists the values to more digits.

## Computed results

```
Natural units; mass unit m = m_1, scale mu = m
m_1 = 1.0 m, m_2 = 1.5 m
Momentum-space test, D = 1.5, p^2 = -2 m^2 (units of m)
parallel component, direct  = 1.7665871376 m^(-0.5)
parallel component, formula = 1.7665871376 m^(-0.5)
perpendicular, direct       = 1.5441048715 m^(-0.5)
perpendicular, formula      = 1.5441048715 m^(-0.5)
I^(3.5)(1,1) = 3.0882097430 m^(-0.5)
I^(5.5)(1,3) = 0.0556205665 m^(-2.5)
Triangles in D = 2: largest relative deviation (no unit)
rank 3, powers (1,1,1): 1.6e-14
rank 4, powers (2,1,1): 2.1e-15
rank 3, zero Gram determinant: 1.6e-14
Bubble at D = 3.7: B00 [m^1.7], B11 [m^(-0.3)]
p^2 = -3 m^2: B00 = 6.9243215, B11 = 1.8203112
p^2 = 2 m^2: B00 = 4.5235157, B11 = 1.9354653
p^2 = 9 m^2: B00 = (0.45764853 - 0.447806j), B11 = (2.1783474 + 0.38508731j)
D = 4-2eps, p^2 = 2 m^2, factor exp(gamma eps) included
Each line: coefficient of 1/eps, then finite part
I^(6-2eps)(1,1) [m^2]: -1.291666667, -0.9057163507
I^(8-2eps)(1,3) [no unit]: 0.1666666667, -0.07728084501
B0 [no unit]: 1.0, -0.2147643589
B1 [no unit]: -0.5, 0.1839165639
B00, shifted [m^2]: 0.6458333333, 0.4528581753
B00, contraction [m^2]: 0.6458333333, 0.4528581753
B11, shifted [no unit]: 0.3333333333, -0.15456169
B11, contraction [no unit]: 0.3333333333, -0.15456169
Finite B11 in double precision: largest absolute error
(five values of p^2 from the stated one to 1.4 times it)
p^2 = 1e-02 m^2: shifted 1.1e-15, contraction 1.5e-12
p^2 = 1e-04 m^2: shifted 1.1e-15, contraction 1.9e-08
p^2 = 1e-06 m^2: shifted 1.1e-15, contraction 2.1e-04
Finite B11 at p^2 = 0, shifted formula = -0.2175977179 (no unit)
```
